# The attractive geometric potential of a gently bent nanowire: a numerical check

```python
"""
Result under test: an electron in a thin, gently bent, hard-walled wire of
circular section obeys on the centreline (arc length s, curvature kappa)
    -(hbar^2/2m) phi'' - (hbar^2 kappa^2/8m) phi = (E - E_perp) phi.
a: wire radius; E_perp: ground energy of the section; x, y: transverse
coordinates; h: length of a line element at (x, y) relative to the centreline.
Tests use hbar = m = 1. The example is a U-bend, kappa = sech(s/L)/L.
Full-wire energies use the original wavefunction, without any rescaling.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.linalg import eigh, qr
from scipy.optimize import brentq
from scipy.special import jn_zeros, jv, kv

s, x, y = sp.symbols("s x y", real=True)
POINTS = [
    {s: sp.Rational(3, 10), x: sp.Rational(1, 5), y: sp.Rational(-1, 7)},
    {s: sp.Rational(-7, 5), x: sp.Rational(-1, 4), y: sp.Rational(1, 3)},
]


# ---------- geometry: metric from explicit embeddings ----------
def check_metric(position, h_expected):
    jac = position.jacobian([s, x, y])
    for point in POINTS:
        j = np.array(jac.subs(point).evalf(20).tolist(), dtype=float)
        h_value = float(h_expected.subs(point).evalf(20))
        assert np.allclose(j.T @ j, np.diag([h_value**2, 1, 1]), atol=1e-12)


def helix_frame(kappa, tau):
    total = kappa**2 + tau**2
    rad, rise, c = kappa / total, tau / total, 1 / sp.sqrt(total)
    u = s / c
    centre = sp.Matrix([rad * sp.cos(u), rad * sp.sin(u), rise * u])
    normal = sp.Matrix([-sp.cos(u), -sp.sin(u), 0])
    binormal = sp.Matrix([rise * sp.sin(u), -rise * sp.cos(u), rad]) / c
    return centre, normal, binormal


u_centre = sp.Matrix([2 * sp.atan(sp.tanh(s / 2)), sp.log(sp.cosh(s)), 0])
u_normal = sp.Matrix([-sp.tanh(s), 1 / sp.cosh(s), 0])
check_metric(u_centre + x * u_normal + y * sp.Matrix([0, 0, 1]),
             1 - x / sp.cosh(s))
kap, tor = sp.Rational(2, 5), sp.Rational(3, 10)
centre, normal, binormal = helix_frame(kap, tor)
m1 = sp.cos(tor * s) * normal - sp.sin(tor * s) * binormal
m2 = sp.sin(tor * s) * normal + sp.cos(tor * s) * binormal
check_metric(centre + x * m1 + y * m2,
             1 - kap * (x * sp.cos(tor * s) + y * sp.sin(tor * s)))

# ---------- rescaled operator against the curved Laplacian ----------
k1 = sp.Rational(3, 10) * sp.cos(s) + sp.Rational(1, 10)
k2 = sp.exp(-s**2) / 5
h = 1 - k1 * x - k2 * y
phi = sp.sin(s + x) * sp.exp(x * y - y + s / 3)
psi = phi / sp.sqrt(h)
laplacian = (sp.diff(sp.diff(psi, s) / h, s) + sp.diff(h * sp.diff(psi, x), x)
             + sp.diff(h * sp.diff(psi, y), y)) / h
left = -sp.sqrt(h) * laplacian / 2
potential = (-(k1**2 + k2**2) / (8 * h**2) + sp.diff(h, s, 2) / (4 * h**3)
             - 5 * sp.diff(h, s)**2 / (8 * h**4))
right = (-(sp.diff(sp.diff(phi, s) / h**2, s) + sp.diff(phi, x, 2)
           + sp.diff(phi, y, 2)) / 2 + potential * phi)
for point in POINTS:
    gap = sp.N(left.subs(point), 30) - sp.N(right.subs(point), 30)
    assert abs(gap) < 1e-20


# ---------- transverse states of an elliptical section ----------
class Section:
    """Eigenstates of -(1/2) Laplacian, zero on an ellipse of given semi-axes."""

    def __init__(self, ax, by, degree=8, even_y=False):
        r, wr = leg.leggauss(24)
        r, wr = (r + 1) / 2, wr / 2
        angle = 2 * np.pi * np.arange(48) / 48
        X = np.outer(r, np.cos(angle)).ravel()
        Y = np.outer(r, np.sin(angle)).ravel()
        w = np.outer(wr * r, np.full(48, 2 * np.pi / 48)).ravel() * ax * by
        der = leg.legder(np.eye(degree + 1))
        px, py = leg.legvander(X, degree), leg.legvander(Y, degree)
        dx = leg.legvander(X, degree - 1) @ der
        dy = leg.legvander(Y, degree - 1) @ der
        bubble = 1 - X**2 - Y**2
        val, gx, gy = [], [], []
        for i in range(degree + 1):
            for j in range(degree + 1 - i):
                if even_y and j % 2:
                    continue
                val.append(bubble * px[:, i] * py[:, j])
                gx.append((bubble * dx[:, i] - 2 * X * px[:, i]) * py[:, j] / ax)
                gy.append((bubble * dy[:, j] - 2 * Y * py[:, j]) * px[:, i] / by)
        val, gx, gy = (np.array(t).T for t in (val, gx, gy))
        upper = qr(np.sqrt(w)[:, None] * val, mode="economic")[1]
        turn = np.linalg.inv(upper)
        gx, gy = gx @ turn, gy @ turn
        kinetic = (gx.T @ (w[:, None] * gx) + gy.T @ (w[:, None] * gy)) / 2
        self.energy, vec = eigh(kinetic)
        self.val, self.gx, self.gy = val @ turn @ vec, gx @ vec, gy @ vec
        self.x, self.y, self.w = ax * X, by * Y, w

    def matrix(self, f, left_table, right_table):
        return left_table.T @ ((self.w * f)[:, None] * right_table)


disk = Section(1, 1)
j01 = jn_zeros(0, 1)[0]
assert abs(disk.energy[0] - j01**2 / 2) < 1e-9
sigma = np.sum(disk.w * disk.x**2 * disk.val[:, 0]**2)
assert abs(sigma - (1 - 2 / j01**2) / 6) < 1e-7


# ---------- torus and helices: full energy of the uniform state ----------
def helix_shift(section, kappa, tau):
    c, n, b = helix_frame(sp.Float(kappa), sp.Float(tau))
    jac = (c + x * n + y * b).jacobian([s, x, y]).subs(s, 0)
    J = np.empty((section.x.size, 3, 3))
    for i in range(3):
        for j in range(3):
            J[:, i, j] = sp.lambdify((x, y), jac[i, j], "numpy")(
                section.x, section.y)
    metric = np.einsum("pki,pkj->pij", J, J)
    root = np.sqrt(np.linalg.det(metric))
    inv = np.linalg.inv(metric)
    grads = (section.gx, section.gy)
    ham = sum(section.matrix(root * inv[:, i + 1, j + 1], grads[i], grads[j])
              for i in range(2) for j in range(2)) / 2
    mass = section.matrix(root, section.val, section.val)
    e0 = section.energy[0]
    return eigh(ham - e0 * mass, mass, eigvals_only=True)[0]


torus = helix_shift(disk, 0.2, 0.0)
torus_formula = -0.2**2 / 8 * (1 + 3 * 0.2**2 * sigma)
assert abs(torus / torus_formula - 1) < 1e-3
kh, th = 0.05, 0.075
helix_round = helix_shift(disk, kh, th)
assert abs(helix_round / (-kh**2 / 8) - 1) < 0.01
oval = Section(1, 0.6)
spin = oval.x * oval.gy[:, 0] - oval.y * oval.gx[:, 0]
twist_C = np.sum(oval.w * spin**2)
helix_oval = helix_shift(oval, kh, th)
oval_formula = -kh**2 / 8 + th**2 * twist_C / 2
assert abs(helix_oval / oval_formula - 1) < 0.02

# ---------- U-bend, unit length L: centreline and full wire ----------
half = Section(1, 1, even_y=True)
K, nq, s_max = 26, 160, 60.0
t_max = np.arcsinh(s_max)
node, wt = leg.leggauss(nq)
t = t_max * (node + 1) / 2
arc, ws = np.sinh(t), wt * t_max / 2 * np.cosh(t)
even = np.arange(2, 2 * K + 1, 2)
F = leg.legvander(t / t_max, 2 * K)[:, even] - 1
D = (leg.legvander(t / t_max, 2 * K - 1) @ leg.legder(np.eye(2 * K + 1)))
D = D[:, even] / t_max / np.cosh(t)[:, None]
change = np.linalg.inv(qr(np.sqrt(ws)[:, None] * F, mode="economic")[1])
F, D = F @ change, D @ change
curv = 1 / np.cosh(arc)
lam = (-1 + np.sqrt(2)) / 2          # root of lam (lam + 1) = 1/4
line_formula = -lam**2 / 2
line_ham = D.T @ (ws[:, None] * D) / 2 - F.T @ ((ws * curv**2 / 8)[:, None] * F)
line_energy = eigh(line_ham, eigvals_only=True)[0]
assert abs(line_energy / line_formula - 1) < 1e-6


def full_bend_energy(a):
    """Lowest energy of the three-dimensional U-bend minus E_perp."""
    n, e0 = half.energy.size, half.energy[0]
    one = np.ones_like(half.x)
    xm = half.matrix(half.x, half.val, half.val)
    gm = (half.matrix(half.x, half.gx, half.gx)
          + half.matrix(half.x, half.gy, half.gy)) / 2
    kq = curv[:, None, None]
    across = np.diag(half.energy - e0) / a**2 - kq * (gm - e0 * xm) / a
    mass = np.eye(n) - kq * a * xm
    along = np.array([half.matrix(one / (1 - k * a * half.x), half.val, half.val)
                      for k in curv]) / 2
    FF = (ws[:, None, None] * F[:, :, None] * F[:, None, :]).reshape(nq, -1)
    DD = (ws[:, None, None] * D[:, :, None] * D[:, None, :]).reshape(nq, -1)

    def assemble(flat):
        full = flat.reshape(K, K, n, n).transpose(0, 2, 1, 3)
        full = full.reshape(K * n, K * n)
        return (full + full.T) / 2

    ham = assemble(DD.T @ along.reshape(nq, -1) + FF.T @ across.reshape(nq, -1))
    return eigh(ham, assemble(FF.T @ mass.reshape(nq, -1)),
                eigvals_only=True, subset_by_index=[0, 0])[0]


state = curv**lam
slope = -lam * np.tanh(arc) * state
d_curv, dd_curv = -curv * np.tanh(arc), curv - 2 * curv**3
density = (1.5 * curv**2 * slope**2 - state**2 * (
    3 * curv**4 / 8 + 3 * curv * dd_curv / 4 + 5 * d_curv**2 / 8))
correction = sigma * np.sum(ws * density) / np.sum(ws * state**2)
full = {a: full_bend_energy(a) for a in (0.2, 0.1)}
rest = {a: full[a] - line_formula - correction * a**2 for a in full}
for a in full:
    assert abs(full[a] / line_formula - 1) < 0.05
    assert abs(rest[a]) < 0.2 * abs(correction) * a**2
assert 10 < rest[0.2] / rest[0.1] < 24     # remainder of fourth order in a

# ---------- worked example, nm and eV ----------
mass_ratio, a_nm, R_nm = 0.067, 5.0, 25.0
L_nm = R_nm
hb2_me = const.hbar**2 / const.m_e / const.e * 1e18
hb2_m = hb2_me / mass_ratio
kB = const.k / const.e
E_perp = hb2_m * j01**2 / (2 * a_nm**2)
gap12 = hb2_m * (jn_zeros(1, 1)[0]**2 - j01**2) / (2 * a_nm**2)
depth = hb2_m / (8 * R_nm**2)
bind_line = -line_formula * hb2_m / L_nm**2
bind_full = -full[0.2] * hb2_m / L_nm**2
assert abs(a_nm / L_nm - 0.2) < 1e-12

# neglected effects
alpha_np = 0.64
np_factor = 1 / np.sqrt(1 + 4 * alpha_np * E_perp)
barrier = 3.0


def matching(E):
    k, q = np.sqrt(2 * E / hb2_m), np.sqrt(2 * (barrier - E) / hb2_m)
    return (k * jv(1, k * a_nm) * kv(0, q * a_nm)
            - q * kv(1, q * a_nm) * jv(0, k * a_nm))


E_soft = brentq(matching, 1e-4, 0.9999 * E_perp)
step = 0.28
step_shift = E_perp * ((a_nm / (a_nm - step))**2 - 1)
radius_match = a_nm * (1 - 1 / np.sqrt(1 + depth / E_perp))
axial_field = depth / (L_nm * 1e-7)
filling = 2 / np.pi * np.sqrt(2 * depth / hb2_m) * 1e7

# elastic bending: band edge shifts by deform * (1 - 2 poisson) * x / R
deform, poisson, R_elastic = 7.0, 0.31, 500.0
x_half = half.matrix(half.x, half.val, half.val)
unit = hb2_m / a_nm**2
force = deform * (1 - 2 * poisson) * a_nm / R_elastic / unit
strain_shift = unit * (eigh(np.diag(half.energy) + force * x_half,
                            eigvals_only=True)[0] - half.energy[0])
polar = 2 * np.sum(x_half[0, 1:]**2 / (half.energy[1:] - half.energy[0]))
weak = eigh(np.diag(half.energy) + 0.05 * x_half, eigvals_only=True)[0]
assert abs((half.energy[0] - weak) / (polar * 0.05**2 / 2) - 1) < 1e-3
depth_elastic = hb2_m / (8 * R_elastic**2)

# silicon: wire axis along the heavy axis of a valley, then across it
heavy, light = 0.92, 0.19
si_along = hb2_me * j01**2 / (2 * light * a_nm**2)
si_across = hb2_me / a_nm**2 * Section(np.sqrt(heavy), np.sqrt(light)).energy[0]

print("TESTS (hbar = m = 1)")
print(f"torus, a=1, kappa=0.2: full shift {torus:.7f}")
print(f"  formula with first correction {torus_formula:.7f}")
print(f"helix, kappa={kh}, torsion={th}, a=1: full shift {helix_round:.4e}")
print(f"  -kappa^2/8 = {-kh**2 / 8:.4e}")
print(f"same helix, ellipse 1 x 0.6: full shift {helix_oval:.4e}")
print(f"  formula {oval_formula:.4e}, twist constant C = {twist_C:.4f}")
print(f"  twist rate / curvature that cancels: {1 / (2 * np.sqrt(twist_C)):.3f}")
print(f"<x^2>/a^2 in round section: {sigma:.5f}")
print(f"U-bend, L=1: lambda = {lam:.5f}, line energy {line_formula:.7f}")
print(f"  line energy by diagonalization {line_energy:.7f}")
print(f"  first correction / a^2 = {correction:.6f}")
for a in full:
    print(f"  a={a}: full {full[a]:.7f}, remainder {rest[a]:.2e}")
print(f"  ratio of remainders {rest[0.2] / rest[0.1]:.2f}")
print("EXAMPLE: etched GaAs U-bend")
print(f"mass {mass_ratio} m_e, a = {a_nm} nm, R_min = {R_nm} nm, L = {L_nm} nm")
print(f"hbar^2/m = {hb2_m:.4f} eV nm^2")
print(f"distance between centrelines of the arms {np.pi * L_nm:.1f} nm")
print(f"E_perp = {E_perp * 1e3:.1f} meV, next subband +{gap12 * 1e3:.1f} meV")
print(f"well depth = {depth * 1e3:.4f} meV = {depth / kB:.2f} K")
print(f"binding, centreline equation = {bind_line * 1e3:.5f} meV")
print(f"binding, full wire = {bind_full * 1e3:.5f} meV = {bind_full / kB:.3f} K")
print(f"relative difference {100 * (bind_full / bind_line - 1):.2f} %")
print(f"decay length of amplitude = {L_nm / lam:.1f} nm")
print("NEGLECTED EFFECTS (rough material inputs)")
print(f"kT at 300 K = {kB * 300e3:.2f} meV, at 4.2 K = {kB * 4.2e3:.3f} meV")
print(f"nonparabolicity {alpha_np} /eV: well depth times {np_factor:.3f}")
print(f"barrier {barrier} eV, same mass: E_perp = {E_soft * 1e3:.1f} meV")
print(f"radius smaller by {step} nm: E_perp up {step_shift * 1e3:.1f} meV")
print(f"radius change that equals well depth = {radius_match:.5f} nm")
print(f"axial field dropping the depth over L = {axial_field:.1f} V/cm")
print(f"line density with Fermi energy = depth: {filling:.3e} /cm")
print(f"surface strain if bent elastically to R_min: {100 * a_nm / R_nm:.0f} %")
print(f"elastic bend R = {R_elastic:.0f} nm, strain {100 * a_nm / R_elastic:.1f} %,")
print(f"  deformation potential {deform} eV, Poisson ratio {poisson}:")
print(f"  strain shift {strain_shift * 1e3:.4f} meV")
print(f"  geometric shift {-depth_elastic * 1e3:.6f} meV")
print(f"  ratio {-strain_shift / depth_elastic:.0f}")
print(f"silicon valley, masses {heavy} and {light} m_e, same radius:")
print(f"  E_perp, wire along heavy axis {si_along * 1e3:.1f} meV")
print(f"  E_perp, wire across heavy axis {si_across * 1e3:.1f} meV")
print("finished without a failed check")
```

It prints:

```
TESTS (hbar = m = 1)
torus, a=1, kappa=0.2: full shift -0.0050667
  formula with first correction -0.0050654
helix, kappa=0.05, torsion=0.075, a=1: full shift -3.1256e-04
  -kappa^2/8 = -3.1250e-04
same helix, ellipse 1 x 0.6: full shift 6.3347e-04
  formula 6.3154e-04, twist constant C = 0.3357
  twist rate / curvature that cancels: 0.863
<x^2>/a^2 in round section: 0.10903
U-bend, L=1: lambda = 0.20711, line energy -0.0214466
  line energy by diagonalization -0.0214466
  first correction / a^2 = -0.003791
  a=0.2: full -0.0216001, remainder -1.82e-06
  a=0.1: full -0.0214846, remainder -1.13e-07
  ratio of remainders 16.19
EXAMPLE: etched GaAs U-bend
mass 0.067 m_e, a = 5.0 nm, R_min = 25.0 nm, L = 25.0 nm
hbar^2/m = 1.1373 eV nm^2
distance between centrelines of the arms 78.5 nm
E_perp = 131.5 meV, next subband +202.4 meV
well depth = 0.2275 meV = 2.64 K
binding, centreline equation = 0.03903 meV
binding, full wire = 0.03931 meV = 0.456 K
relative difference 0.72 %
decay length of amplitude = 120.7 nm
NEGLECTED EFFECTS (rough material inputs)
kT at 300 K = 25.85 meV, at 4.2 K = 0.362 meV
nonparabolicity 0.64 /eV: well depth times 0.865
barrier 3.0 eV, same mass: E_perp = 111.2 meV
radius smaller by 0.28 nm: E_perp up 16.1 meV
radius change that equals well depth = 0.00432 nm
axial field dropping the depth over L = 91.0 V/cm
line density with Fermi energy = depth: 1.273e+05 /cm
surface strain if bent elastically to R_min: 20 %
elastic bend R = 500 nm, strain 1.0 %,
  deformation potential 7.0 eV, Poisson ratio 0.31:
  strain shift -0.3788 meV
  geometric shift -0.000569 meV
  ratio 666
silicon valley, masses 0.92 and 0.19 m_e, same radius:
  E_perp, wire along heavy axis 46.4 meV
  E_perp, wire across heavy axis 27.5 meV
finished without a failed check
```
